# Hartree and exchange energies of the hydrogenic 1s density: verification in Python

```python
# Exact hydrogenic 1s density n(r) = Z^3/pi exp(-2 Z r), fully spin polarised, atomic units.
# Under test (Z=1, all energies scale as Z): Hartree U = 5/16, exact exchange -U,
# LSDA E = -(81/256)(6/pi^2)^(1/3); GGA E = E_LSDA <F>, <F> = 32 int t^2 e^(-4t) F dt, t = 2Zr/3.
# x = |grad n|/n^(4/3) = x0 e^t, s = x/(2 (6 pi^2)^(1/3)) = s0 e^t, C = (3/4)(6/pi)^(1/3).
# PBE: <F> = 1 + 8 kappa a (1 - a G), a = mu s0^2/kappa, L = ln(1/a),
#      G = L^3/6 + pi^2 L/6 + sum_k (-1)^(k+1) a^k/k^3.
# B88: <F> = 1 + (8 beta x0^2/C) M, M = (1/2) int u^2 e^(-u)/D du, D = 1 + 6 beta x asinh x, u = 2t.
import numpy as np
import sympy as sp
from scipy.integrate import quad, dblquad
from scipy.special import spherical_jn, roots_genlaguerre
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc
from pyscf import gto
from pyscf.dft import libxc

HA = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0] * 1e10
pi = np.pi
def integ(f, lo, hi):
    return quad(f, lo, hi, epsabs=1e-13, epsrel=1e-12, limit=400)[0]
def dens(r, Z=1.0):
    return Z**3 / pi * np.exp(-2 * Z * r)

# Hartree energy: angular average, symbolic, double quadrature, Fourier
for r1, r2 in ((0.7, 1.9), (2.5, 1.1)):
    ang = 0.5 * integ(lambda c: (r1**2 + r2**2 - 2*r1*r2*c)**-0.5, -1, 1)
    assert abs(ang - 1 / max(r1, r2)) < 1e-10
Zs, r, q, t = sp.symbols('Z r q t', positive=True)
vH = (sp.integrate(4*Zs**3*q**2*sp.exp(-2*Zs*q), (q, 0, r)) / r
      + sp.integrate(4*Zs**3*q*sp.exp(-2*Zs*q), (q, r, sp.oo)))
vH_form = 1/r - (Zs + 1/r)*sp.exp(-2*Zs*r)
assert sp.simplify(vH - vH_form) == 0
assert sp.simplify(sp.diff(r*vH_form, r, 2)/r + 4*Zs**3*sp.exp(-2*Zs*r)) == 0
U_sym = sp.integrate(sp.expand(2*Zs**3*r**2*sp.exp(-2*Zs*r)*vH_form), (r, 0, sp.oo))
assert sp.simplify(U_sym - sp.Rational(5, 16)*Zs) == 0
U = float(U_sym.subs(Zs, 1))
P = lambda y: 4*pi*y*y*dens(y)
U_dbl = dblquad(lambda y, w: P(w)*P(y)/w, 0, 40, 0, lambda w: w, epsabs=1e-11, epsrel=1e-11)[0]
assert abs(U_dbl - U) < 1e-8
nk = lambda k: 16 / (4 + k*k)**2
assert abs(integ(lambda y: P(y)*np.sin(1.7*y)/(1.7*y), 0, 40) - nk(1.7)) < 1e-10
assert abs(integ(lambda k: nk(k)**2, 0, np.inf)/pi - U) < 1e-10

# Coulomb and exchange contractions in an even-tempered Gaussian basis
mol = gto.M(atom='H 0 0 0', spin=1, verbose=0,
            basis={'H': [[0, [0.004 * 2.0**i, 1.0]] for i in range(24)]})
eps, orb = eigh(mol.intor('int1e_kin') + mol.intor('int1e_nuc'), mol.intor('int1e_ovlp'))
eri = mol.intor('int2e')
def u_and_x(nocc):
    dm = orb[:, :nocc] @ orb[:, :nocc].T
    return (0.5*np.einsum('ijkl,ij,kl->', eri, dm, dm),
            -0.5*np.einsum('ijkl,ik,jl->', eri, dm, dm))
U_g, Ex_g = u_and_x(1)
assert abs(eps[0] + 0.5) < 1e-6   # basis incompleteness sets these tolerances
assert abs(U_g - U) < 1e-5 and abs(Ex_g + U) < 1e-5
U_2, Ex_2 = u_and_x(2)
assert U_2 + Ex_2 > 0.1           # only partial cancellation for 1s and 2s with parallel spins
E_exact = -U

# Uniform gas of one spin
C = 0.75 * (6/pi)**(1/3)
j0 = sp.sin(t)/t
j1 = sp.sin(t)/t**2 - sp.cos(t)/t
assert sp.simplify(sp.expand(sp.diff(j0**2 + j1**2, t) + 4*j1**2/t)) == 0
nsig = 0.05
kf = (6*pi**2*nsig)**(1/3)
sep = 2.3
gam = integ(lambda k: k*np.sin(k*sep)/sep, 0, kf) / (2*pi**2)
assert abs(gam - 3*nsig*spherical_jn(1, kf*sep)/(kf*sep)) < 1e-12
hole = sum(quad(lambda y: spherical_jn(1, y)**2/y, m*pi, (m+1)*pi, epsabs=1e-14)[0]
           for m in range(200)) + 1/(4*(200*pi)**2)   # tail of the mean 1/(2 y^3)
assert abs(hole - 0.25) < 1e-9
assert abs(-18*pi*nsig/kf**2*hole + C*nsig**(1/3)) < 1e-8

# LSDA and reduced gradients
E_lsda = -(81/256) * (6/pi**2)**(1/3)
assert abs(-C*integ(lambda y: 4*pi*y*y*dens(y)**(4/3), 0, 40) - E_lsda) < 1e-11
x0, s0 = 2*pi**(1/3), (6*pi)**(-1/3)
for Z, rr in ((1.0, 0.4), (1.0, 2.0), (2.0, 1.3)):
    h = 1e-5
    grad = abs(dens(rr + h, Z) - dens(rr - h, Z)) / (2*h)
    s_def = 2*grad / (2*(3*pi**2)**(1/3) * (2*dens(rr, Z))**(4/3))
    assert abs(s_def/(s0*np.exp(2*Z*rr/3)) - 1) < 1e-8
    assert abs(grad/dens(rr, Z)**(4/3)/(x0*np.exp(2*Z*rr/3)) - 1) < 1e-8

beta, kappa = 0.0042, 0.804
mu = 0.06672455060314922 * pi**2 / 3
Dfun = lambda x: 1 + 6*beta*x*np.arcsinh(x)
F_b88 = lambda tt: 1 + beta/C*(x0*np.exp(tt))**2 / Dfun(x0*np.exp(tt))
F_pbe = lambda tt: 1 + kappa - kappa/(1 + mu*(s0*np.exp(tt))**2/kappa)
avg = lambda F, lo=0.0: integ(lambda tt: 32*tt*tt*np.exp(-4*tt)*F(tt), lo, 30)

# PBE closed form
a = mu*s0**2/kappa
L = np.log(1/a)
series = sum((-1)**(k+1)*a**k/k**3 for k in range(1, 20))
G = L**3/6 + pi**2*L/6 + series
assert abs(integ(lambda y: y/(np.exp(y) + 1), 0, 60) - pi**2/12) < 1e-11
assert abs(0.5*integ(lambda y: y*y/(1 + a*np.exp(y)), 0, 60) - G) < 1e-9
Fp = 1 + 8*kappa*a*(1 - a*G)
assert abs(avg(F_pbe) - Fp) < 1e-10
F2 = avg(lambda tt: 1 + mu*(s0*np.exp(tt))**2)
assert abs(F2 - 1 - 8*mu*s0**2) < 1e-10
E_pbe = E_lsda*Fp

# B88 by adaptive and by 8-point Gauss-Laguerre quadrature
pref = 8*beta*x0**2/C
M = 0.5*integ(lambda y: y*y*np.exp(-y)/Dfun(x0*np.exp(y/2)), 0, 60)
Fb = 1 + pref*M
assert abs(avg(F_b88) - Fb) < 1e-10
un, wn = roots_genlaguerre(8, 2)
xn = x0*np.exp(un/2)
M8 = 0.5*np.sum(wn/Dfun(xn))
E_b88 = E_lsda*Fb
assert abs(E_lsda*(1 + pref*M8) - E_b88) < 5e-6   # truncation of the short rule

# libxc on a radial grid: polarised, spin-scaled and Z = 2
gx, gw = np.polynomial.legendre.leggauss(300)
def libxc_energy(name, Z, mode):
    rg, wg = (gx + 1)*12.5/Z, gw*12.5/Z
    n = dens(rg, Z)
    rho = n if name == 'lda,' else np.array([n, 0*n, 0*n, -2*Z*n])
    if mode == 'pol':
        e = libxc.eval_xc(name, np.array([rho, 0*rho]), spin=1)[0]
    else:
        e = libxc.eval_xc(name, (2 if mode == 'scaled' else 1)*rho, spin=0)[0]
    return np.sum(wg*4*pi*rg**2*n*e)
for name, val in (('lda,', E_lsda), ('b88,', E_b88), ('pbe,', E_pbe)):
    assert abs(libxc_energy(name, 1.0, 'pol') - val) < 1e-7
    assert abs(libxc_energy(name, 1.0, 'scaled') - val) < 1e-7
    assert abs(libxc_energy(name, 2.0, 'pol') - 2*val) < 2e-7
E_unpol = libxc_energy('lda,', 1.0, 'unpol')
assert abs(E_unpol*2**(1/3) - E_lsda) < 1e-7
for val, quoted in ((E_lsda, -0.2680), (E_b88, -0.3098), (E_pbe, -0.3059)):
    assert abs(val - quoted) < 1e-4   # one unit in the last quoted digit

# Ordering, overshoot of the second-order term, tails
tg = np.linspace(0, 30, 3001)
assert np.all(F_b88(tg) > F_pbe(tg)) and np.all(F_pbe(tg) <= 1 + kappa)
assert E_lsda*F2 < E_exact < E_b88 < E_pbe < E_lsda
t1, t2 = np.log(1/s0), np.log(2/s0)
diff = lambda tt: F_b88(tt) - F_pbe(tt)
eps_gga = lambda F, y: -C*dens(y)**(1/3)*F(2*y/3)
eps_exact = lambda y: -0.5*(1/y - (1 + 1/y)*np.exp(-2*y))
assert abs(eps_gga(F_b88, 200.0)*(400 + 3*np.log(2*x0)) + 1) < 1e-10
assert abs(eps_gga(F_b88, 200.0)/eps_exact(200.0) - 1) < 0.02
assert abs(eps_gga(F_pbe, 200.0)/eps_exact(200.0)) < 1e-40
assert abs(tg[np.argmax(tg**2*np.exp(-4*tg))] - 0.5) < 1e-9

print(f"hartree = {HA:.6f} eV; bohr = {BOHR:.6f} angstrom")
print(f"inputs (dimensionless): beta = {beta}, kappa = {kappa}, mu = {mu:.6f}")
print(f"C = {C:.6f}, x0 = {x0:.6f}, s0 = {s0:.6f}, s0^2 = {s0**2:.6f} (dimensionless)")
print(f"int j1^2/t dt (numerical) = {hole:.9f} (dimensionless)")
print(f"Gaussian basis 1s: U = {U_g*HA:.5f} eV, Ex = {Ex_g*HA:.5f} eV")
print(f"Gaussian basis 1s+2s parallel: U + Ex = {(U_2+Ex_2)*HA:.4f} eV")
print(f"unpolarised LDA on same density = {E_unpol*HA:.5f} eV; 2^(1/3) = {2**(1/3):.6f}")
print(f"<F> needed for exact exchange = {E_exact/E_lsda:.6f} (dimensionless)")
print(f"PBE: a = {a:.7f}, L = {L:.6f} (dimensionless)")
print(f"PBE: L^3/6 = {L**3/6:.6f}, pi^2 L/6 = {pi**2*L/6:.6f}, series = {series:.6f}")
print(f"PBE: G = {G:.6f}, aG = {a*G:.6f}, 8 kappa a = {8*kappa*a:.6f}, <F> = {Fp:.6f}")
print(f"second-order term only: <F> = {F2:.6f}, E = {E_lsda*F2*HA:.5f} eV")
print(f"B88: 6 beta = {6*beta:.4f}, 8 beta x0^2/C = {pref:.6f} (dimensionless)")
print(f"B88 small-s coefficient beta (x0/s0)^2/C = {beta*(x0/s0)**2/C:.6f} (dimensionless)")
print("B88 Gauss-Laguerre table (dimensionless): u, w/2, x, D, w/(2D)")
for ui, wi, xi in zip(un, wn, xn):
    print(f"  {ui:.6f}  {wi/2:.6e}  {xi:.6e}  {Dfun(xi):.6e}  {wi/2/Dfun(xi):.7f}")
print(f"B88: M(8 points) = {M8:.6f}, M(adaptive) = {M:.6f}, <F> = {Fb:.6f}")
print(f"weight maximum: r = {0.75*BOHR:.4f} angstrom, s = {s0*np.exp(0.5):.4f}")
for sv, tv in ((1, t1), (2, t2)):
    print(f"s = {sv}: r = {1.5*tv*BOHR:.4f} angstrom, F_B88 = {F_b88(tv):.4f}, "
          f"F_PBE = {F_pbe(tv):.4f}, weight beyond = {100*avg(lambda tt: 1.0, tv):.2f} %")
print(f"nucleus: F_B88 = {F_b88(0.0):.4f}, F_PBE = {F_pbe(0.0):.4f} (dimensionless)")
print(f"E_B88 - E_PBE = {(E_b88-E_pbe)*HA:.5f} eV; from s > 2: {100*avg(diff, t2)/avg(diff):.1f} %")
rt = 5.0/BOHR
print(f"3 ln(2 x0) bohr = {3*np.log(2*x0)*BOHR:.4f} angstrom")
print(f"eps/eps_exact at 5 angstrom: B88 {eps_gga(F_b88, rt)/eps_exact(rt):.4f}, "
      f"PBE {eps_gga(F_pbe, rt)/eps_exact(rt):.4f}")
print(f"U = {U:.6f} hartree = {U*HA:.5f} eV")
for lab, val in (('exact', E_exact), ('LSDA', E_lsda), ('B88', E_b88), ('PBE', E_pbe)):
    print(f"Ex {lab} = {val:.6f} hartree = {val*HA:.5f} eV; "
          f"U + Ex = {(U+val)*HA:.5f} eV = {100*(U+val)/U:.2f} % of U")
print("finished without a failed check")
```

Printed output:

```
hartree = 27.211386 eV; bohr = 0.529177 angstrom
inputs (dimensionless): beta = 0.0042, kappa = 0.804, mu = 0.219515
C = 0.930526, x0 = 2.929184, s0 = 0.375751, s0^2 = 0.141188 (dimensionless)
int j1^2/t dt (numerical) = 0.250000000 (dimensionless)
Gaussian basis 1s: U = 8.50356 eV, Ex = -8.50356 eV
Gaussian basis 1s+2s parallel: U + Ex = 5.1138 eV
unpolarised LDA on same density = -5.78899 eV; 2^(1/3) = 1.259921
<F> needed for exact exchange = 1.165882 (dimensionless)
PBE: a = 0.0385485, L = 3.255838 (dimensionless)
PBE: L^3/6 = 5.752244, pi^2 L/6 = 5.355639, series = 0.038365
PBE: G = 11.146248, aG = 0.429671, 8 kappa a = 0.247944, <F> = 1.141410
second-order term only: <F> = 1.247944, E = -9.10209 eV
B88: 6 beta = 0.0252, 8 beta x0^2/C = 0.309816 (dimensionless)
B88 small-s coefficient beta (x0/s0)^2/C = 0.274293 (dimensionless)
B88 Gauss-Laguerre table (dimensionless): u, w/2, x, D, w/(2D)
  0.699330  1.123989e-01  4.155318e+00  1.223220e+00  0.0918877
  1.898816  3.997655e-01  7.569538e+00  1.519154e+00  0.2631500
  3.677615  3.568353e-01  1.842173e+01  2.674662e+00  0.1334133
  6.099295  1.157706e-01  6.182891e+01  8.506222e+00  0.0136101
  9.267426  1.456789e-02  3.013995e+02  4.962177e+01  0.0002936
  13.360738  6.538501e-04  2.333426e+03  4.977763e+02  0.0000013
  18.728139  8.010967e-06  3.415940e+04  9.583563e+03  0.0000000
  26.268641  1.261670e-08  1.482209e+06  5.566228e+05  0.0000000
B88: M(8 points) = 0.502356, M(adaptive) = 0.502371, <F> = 1.155643
weight maximum: r = 0.3969 angstrom, s = 0.6195
s = 1: r = 0.7770 angstrom, F_B88 = 1.1781, F_PBE = 1.1724, weight beyond = 25.08 %
s = 2: r = 1.3272 angstrom, F_B88 = 1.4665, F_PBE = 1.4197, weight beyond = 3.74 %
nucleus: F_B88 = 1.0342, F_PBE = 1.0298 (dimensionless)
E_B88 - E_PBE = -0.10381 eV; from s > 2: 51.9 %
3 ln(2 x0) bohr = 2.8066 angstrom
eps/eps_exact at 5 angstrom: B88 0.8005, PBE 0.0398
U = 0.312500 hartree = 8.50356 eV
Ex exact = -0.312500 hartree = -8.50356 eV; U + Ex = 0.00000 eV = 0.00 % of U
Ex LSDA = -0.268037 hartree = -7.29367 eV; U + Ex = 1.20989 eV = 14.23 % of U
Ex B88 = -0.309756 hartree = -8.42888 eV; U + Ex = 0.07468 eV = 0.88 % of U
Ex PBE = -0.305941 hartree = -8.32507 eV; U + Ex = 0.17849 eV = 2.10 % of U
finished without a failed check
```
